CHANNEL-RESISTANCE METHOD FOR LENGTH OFFSET AND SERIES RESISTANCE

Statement

An array of n-channel MOSFETs shares the channel width W and the gate capacitance per area Cox; its transistors differ in mask length Lmask. The channel length is Leff = Lmask − ΔL, so a positive ΔL means a channel shorter than the mask length. The source and drain terminals are joined to the channel through resistances Rs and Rd, with Rsd = Rs + Rd. For a drain current I at a drain voltage Vd, the total resistance Rtot = Vd/I is

Rtot = Rsd + (Lmask − ΔL) / [μ Cox W (Vg − Vt − m Vd/2)].

Here μ is the electron mobility, Vt the threshold voltage and m the body factor derived in Problem 1. Plotted against Lmask, each value of the overdrive Vg − Vt gives a straight line. Lines of different slope cross at

Lmask = ΔL, Rtot = Rsd.

Conventions. Vg and Vd are terminal voltages measured from the source terminal, and the body is tied to that terminal. I is counted positive into the drain. Capacitances and charges are per unit area.

Premises.
(a) The channel is long enough for the gradual-channel description, is inverted from end to end, and carries a steady current with no leakage to gate or body.
(b) The inversion charge is linear in the channel potential.
(c) Rs = Rd.
(d) At one overdrive, μ has one value along the channel and for all lengths. It may change from one overdrive to the next.
(e) Rsd and ΔL are the same for all lengths and all overdrives; m is the same for all lengths.
(f) Vd is the same for all readings. If Vt differs between transistors, Vg is set in each one to give the same Vg − Vt.

The six problems prove the statement and apply it to an array of silicon transistors.

Problem 1. The body factor

The substrate has uniform acceptor density Na and permittivity ε. At a point of the channel, V is the electron quasi-Fermi potential measured from the source terminal. In strong inversion the surface potential is taken as φ + V with constant φ. Find the inversion charge Qi (magnitude) to first order in V.

Answer. Qi = Cox (Vg − Vt − mV), with

m = 1 + Cdep/Cox, Cdep = √(ε q Na / (2φ)).

Solution. The voltage across the gate dielectric is Vg − Vfb − φ − V, where Vfb is the flat-band voltage. Multiplied by Cox it gives the whole semiconductor charge. In the depletion approximation the acceptors supply √(2 ε q Na (φ + V)), and the electrons supply the rest:

Qi = Cox (Vg − Vfb − φ − V) − √(2 ε q Na (φ + V)).

At V = 0 this equals Cox (Vg − Vt) if the threshold voltage is defined as

Vt = Vfb + φ + √(2 ε q Na φ)/Cox.

The derivative of the square root at V = 0 is √(ε q Na/(2φ)) = Cdep. Hence dQi/dV = −(Cox + Cdep) = −m Cox there, which proves the answer. With the depletion width Wd = √(2 ε φ/(q Na)), the same quantity reads Cdep = ε/Wd.

Numbers. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute, 300 K). The model transistor has an assumed Na = 10¹⁷ cm⁻³, an assumed φ = 0.8 V and an assumed Cox = 4 × 10⁻⁷ F/cm². Then Wd = 102 nm and m = 1.25. The square root is concave, so its tangent overstates the acceptor charge. At V = 0.05 V the excess, divided by Cox, is 0.19 mV of gate voltage.

Problem 2. Resistance between the two ends of the channel

The channel potential is V1 at the source end and V2 > V1 at the drain end. Find the channel resistance Rch = (V2 − V1)/I.

Answer.

Rch = Leff / {μ Cox W [Vg − Vt − m (V1 + V2)/2]}.

Solution. Let y run from the source end to the drain end. The gradient of the quasi-Fermi potential drives drift and diffusion together, so

I = μ W Qi dV/dy.

The current is the same at every y. Integration over the channel gives

I Leff = μ W ∫ Cox (Vg − Vt − mV) dV, from V1 to V2.

The integral is Cox [(Vg − Vt)(V2 − V1) − m (V2² − V1²)/2]. The factor V2 − V1 can be taken out because V2² − V1² = (V2 − V1)(V2 + V1):

I Leff = μ Cox W (V2 − V1) [Vg − Vt − m (V1 + V2)/2].

Division of V2 − V1 by I gives the answer. The channel enters through its mean end potential (V1 + V2)/2. Inversion up to the drain end requires Vg − Vt > m V2.

Problem 3. From internal potentials to terminal voltages

The ends of the channel are reached through Rs and Rd. Express Vd/I by terminal voltages.

Answer. For Rs = Rd,

Rtot = Rsd + Leff / [μ Cox W (Vg − Vt − m Vd/2)].

Solution. The current raises the source end to V1 = I Rs and lowers the drain end to V2 = Vd − I Rd. The difference and the mean are

V2 − V1 = Vd − I Rsd,
(V1 + V2)/2 = Vd/2 + I (Rs − Rd)/2.

The first line, divided by I, gives Rch = Rtot − Rsd. The second line shows that the mean potential equals Vd/2 when Rs = Rd: the rise at one end cancels the fall at the other. Inserting this mean in the answer to Problem 2 yields the result, with no internal voltage left in it.

The body connection matters in this step. V is measured from the body, so the term mV contains both the loss of gate-to-channel voltage and the growth of the depletion charge at a raised source end. Both are included when V1 = I Rs is inserted.

If Rs and Rd differ, the bracket becomes

Vg − Vt − m Vd/2 − m I (Rs − Rd)/2.

The extra term contains I, which depends on Leff. The plot of Rtot against Lmask is then no longer covered by the straight-line result, and premise (c) is needed.

Since V2 < Vd for Rd > 0, the condition m Vd < Vg − Vt is sufficient for inversion up to the drain end.

Problem 4. The crossing point and its calculation

Readings are taken at several overdrives, numbered i. Show that the lines meet in one point, and find this point from their slopes bi and their intercepts ai at Lmask = 0.

Answer. The common point is (ΔL, Rsd). Two lines with b1 ≠ b2 give

ΔL = (a2 − a1)/(b1 − b2),
Rsd = (b1 a2 − b2 a1)/(b1 − b2).

For n lines with scattered data, the least-squares point is

ΔL = −[n Σ ai bi − Σ ai Σ bi] / [n Σ bi² − (Σ bi)²],
Rsd = [Σ ai + ΔL Σ bi]/n.

Solution. Write the net drive as ui = (Vg − Vt)i − m Vd/2. With Leff = Lmask − ΔL, Problem 3 gives

Rtot,i = Rsd + bi (Lmask − ΔL), bi = 1/(μi Cox W ui).

By premises (d) to (f), bi does not depend on length, so each overdrive gives a straight line. Equating lines 1 and 2 leaves (b1 − b2)(Lmask − ΔL) = 0. For b1 ≠ b2 this requires Lmask = ΔL, where both lines have the height Rsd. Every further line takes the value Rsd at Lmask = ΔL too, so it passes through the same point.

Setting Lmask = 0 gives the intercepts:

ai = Rsd − ΔL bi.

Two such equations, solved for ΔL and Rsd, give the two-line formulas. For n lines, the intercepts plotted against the slopes form a straight line of slope −ΔL and height Rsd at bi = 0. Least squares minimises

S = Σ (ai + bi ΔL − Rsd)².

Each term is the squared vertical distance from the point (ΔL, Rsd) to line i. Setting ∂S/∂Rsd = 0 gives Rsd = (Σ ai + ΔL Σ bi)/n. Setting ∂S/∂ΔL = 0 gives Σ ai bi + ΔL Σ bi² − Rsd Σ bi = 0. Eliminating Rsd gives the stated ΔL.

Two consequences follow. First, the coordinates of the crossing contain none of μi, Cox, W, m and Vt. An error in Vt shared by all transistors relabels the overdrives and leaves the crossing in place. Secondly, each transistor has Leff > 0, so the crossing lies to the left of the shortest mask length and is reached by extrapolation.

Problem 5. What a broken premise does to the crossing

Lines 1 and 2 have slopes b1 > b2. Find the crossing when (i) the series resistance is R1 on line 1 and R2 on line 2, or (ii) the length offset is d1 on line 1 and d2 on line 2. Then (iii) find a bias dependence that leaves a common crossing, and (iv) find the error of a reading whose overdrive is off by δ.

Answer.
(i) Lmask = ΔL − (R1 − R2)/(b1 − b2), Rtot = R2 − b2 (R1 − R2)/(b1 − b2).
(ii) Lmask = d1 + b2 (d1 − d2)/(b1 − b2), Rtot = Rsd + b1 b2 (d1 − d2)/(b1 − b2).
(iii) A series resistance R0 + c bi, with constants R0 and c, gives a common crossing at (ΔL − c, R0).
(iv) If the net drive is u + δ instead of u at unchanged mobility, the reading is shifted by −b (Lmask − ΔL) δ/(u + δ).

Solution. (i) At the crossing, R1 + b1 (Lmask − ΔL) = R2 + b2 (Lmask − ΔL). Hence Lmask − ΔL = −(R1 − R2)/(b1 − b2), and line 2 gives the height. If R1 > R2, the crossing lies to the left of ΔL and below both resistances.

(ii) At the crossing, b1 (Lmask − d1) = b2 (Lmask − d2). Hence Lmask = (b1 d1 − b2 d2)/(b1 − b2). Subtracting d1 leaves b2 (d1 − d2)/(b1 − b2), and multiplication by b1 gives the height above Rsd. If d1 > d2, the crossing lies to the right of both offsets and above Rsd.

(iii) The total resistance is R0 + c bi + bi (Lmask − ΔL) = R0 + bi [Lmask − (ΔL − c)]. All lines pass through (ΔL − c, R0). A common crossing therefore follows from premise (e) but does not prove it: a part of the series resistance that is proportional to bi is counted as channel length.

(iv) The channel part b (Lmask − ΔL) is proportional to 1/u. It is multiplied by u/(u + δ), and its change is the stated shift. A positive δ belongs to a threshold voltage lower than the one used to set Vg.

Problem 6. Silicon array with mask lengths from 0.5 to 10 µm

The transistors have W = 20 µm and are read at Vd = 0.05 V and 300 K. In each one Vg is set for the stated overdrive. The data of the exercise are:

Lmask in µm: 0.5; 1; 2; 5; 10
Line 1, Vg − Vt = 0.5 V, Rtot in Ω: 285; 582; 1175; 2946; 5917
Line 2, Vg − Vt = 1.0 V, Rtot in Ω: 177; 330; 638; 1560; 3100
Line 3, Vg − Vt = 2.0 V, Rtot in Ω: 125; 211; 383; 897; 1757

Find ΔL, Rsd and the mobility at each overdrive, using the model parameters of Problem 1.

Answer. ΔL = 0.121 µm and Rsd = 59.8 Ω. The model's mobilities are 450, 419 and 370 cm²/(V s) on lines 1, 2 and 3.

Solution.
Step 1: bias condition. m Vd = 0.0627 V is below the smallest overdrive, so the sufficient condition of Problem 3 is met on all three lines.

Step 2: straight lines. Least squares over the N mask lengths, with L for Lmask and R for Rtot, gives

b = [N Σ LR − Σ L Σ R] / [N Σ L² − (Σ L)²], a = (Σ R − b Σ L)/N.

Line 1: b1 = 592.7 Ω/µm, a1 = −11.8 Ω
Line 2: b2 = 307.7 Ω/µm, a2 = 22.5 Ω
Line 3: b3 = 171.8 Ω/µm, a3 = 39.1 Ω

Step 3: crossings in pairs. The two-line formulas of Problem 4 give

Lines 1 and 2: 0.1204 µm, 59.6 Ω
Lines 1 and 3: 0.1210 µm, 59.9 Ω
Lines 2 and 3: 0.1222 µm, 60.1 Ω

Step 4: common point. The least-squares formulas of Problem 4 with n = 3 give the stated ΔL and Rsd. Of the three pairs, lines 2 and 3 cross farthest from this ΔL, at a distance of 1.3 nm in Lmask.

The shortest transistor has Leff = 0.379 µm. On line 3, Rsd makes up 47.8 percent of its total resistance. For the longest transistor on line 1 the share is 1.0 percent.

Step 5: mobility. Solving the slope formula for μ gives μi = 1/(Cox W ui bi), with ui = (Vg − Vt)i − m Vd/2. The mobility falls from line 1 to line 3. Premise (d) allows this, because the crossing formulas do not contain μi. The mobilities rest on the assumed Cox and m; ΔL and Rsd do not.

Step 6: check against the readings. For the shortest transistor, Rsd + bi (Lmask − ΔL) gives 284, 176 and 125 Ω on lines 1, 2 and 3. The readings are 285, 177 and 125 Ω.

Step 7: sensitivity. Let the series resistance be lower on line 3 than on line 1 by an assumed 2 Ω. By Problem 5 (i), the crossing of these lines then lies 4.8 nm to the left of the true ΔL and 0.82 Ω below the series resistance of line 3. Let instead the threshold voltage of the shortest transistor be lower by an assumed 10 mV than the value used to set Vg. By Problem 5 (iv), its reading is then too low by 4.7 Ω on line 1 and by 0.33 Ω on line 3.